# Double-Layer Pressure Between Plates of Fixed Unequal Charge: verification in Python

```python
"""Double-layer pressure between plates of fixed unequal charge.

Result under test (linearised theory, positive pressure = repulsion):
  P = [s1^2 + s2^2 + 2 s1 s2 cosh(kappa h)] / [2 eps sinh^2(kappa h)]
For opposite signs with magnitudes a > b, P > 0 when kappa h < ln(a/b).
s1, s2: plate charge densities; h: gap; eps: permittivity of the liquid;
1/kappa: screening length; n0: number density of each monovalent ion.
Reduced units: length 1/kappa, potential kT/e, charge eps*kappa*kT/e,
pressure 2*n0*kT. In these units H = kappa h and S = reduced charge.
The formulas are compared with numerical solutions of the field equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar


def solve_gap(H, left, right, linear=False, hold="charge"):
    """Solve the gap numerically; return pressure and both wall potentials."""
    source = (lambda y: y) if linear else np.sinh

    def equations(x, v):
        return np.vstack((v[1], source(v[0])))

    def walls(v0, v1):
        if hold == "charge":
            return np.array([v0[1] + left, v1[1] - right])
        return np.array([v0[0] - left, v1[0] - right])

    x = np.linspace(0.0, H, 61)
    if hold == "charge":
        level = np.arcsinh((left + right) / H)
        guess = np.vstack((np.full_like(x, level),
                           -left + (left + right) * x / H))
    else:
        guess = np.vstack((left + (right - left) * x / H,
                           np.full_like(x, (right - left) / H)))
    sol = solve_bvp(equations, walls, x, guess, tol=1e-8, max_nodes=20000)
    assert sol.status == 0, sol.message
    y, slope = sol.y
    osmotic = y**2 / 2 if linear else 2 * np.sinh(y / 2)**2
    p = osmotic - slope**2 / 2
    # the total stress must be the same at every point of the gap
    assert np.ptp(p) < 1e-5 * (1 + np.max(np.abs(p)))
    return p[len(p) // 2], y[0], y[-1]


def p_charge(H, S1, S2):
    return (S1**2 + S2**2 + 2*S1*S2*np.cosh(H)) / (2*np.sinh(H)**2)


def p_potential(H, Y1, Y2):
    return (2*Y1*Y2*np.cosh(H) - Y1**2 - Y2**2) / (2*np.sinh(H)**2)


def energy(H, S1, S2):
    return ((S1**2 + S2**2) * (1/np.tanh(H) - 1) + 2*S1*S2/np.sinh(H)) / 2


def profile_factor(S):
    q = abs(S) / 2
    return q / (1 + np.sqrt(1 + q*q))


# ---- inputs of the example (rough typical values) ----
T = 298.15
eps_r = 78.4
salt_mM = 1.0
s1_uC, s2_uC = -0.20, 0.04      # wafer, particle, uC/cm2
radius = 100e-9
hamaker = 1e-20
eps_oxide, d_oxide = 3.9, 500e-9
eps_ceria, d_ceria = 25.0, 2 * radius

kT = const.k * T
VT = kT / const.e
eps = eps_r * const.epsilon_0
n0 = salt_mM * const.N_A        # 1 mM = 1 mol/m3
kappa = np.sqrt(2 * n0 * const.e**2 / (eps * kT))
length_nm = 1e9 / kappa
charge_unit = eps * kappa * VT
P_unit = 2 * n0 * kT
S1, S2 = s1_uC * 1e-2 / charge_unit, s2_uC * 1e-2 / charge_unit
a, b = max(abs(S1), abs(S2)), min(abs(S1), abs(S2))

# ---- linear pressure: stress and energy derivative, both numerical ----
for q1, q2 in [(S1, S2), (1.0, -1.0), (0.7, 0.3), (1.0, 0.0)]:
    for H in (0.5, 1.0, 2.5):
        formula = p_charge(H, q1, q2)
        assert abs(solve_gap(H, q1, q2, True)[0] - formula) < 1e-5
        step = 0.005
        F = []
        for G in (H - step, H + step):
            _, y0, y1 = solve_gap(G, q1, q2, True)
            F.append((q1*y0 + q2*y1) / 2)
        # tolerance covers the error of the central difference
        assert abs(-(F[1] - F[0]) / (2*step) - formula) < 1e-3

# ---- crossover, strongest attraction, short-gap law ----
H0 = np.log(a / b)
H0_num = brentq(lambda H: solve_gap(H, S1, S2, True)[0], 0.5, 3.0)
assert abs(H0_num - H0) < 1e-4
Hm = np.arccosh(a / b)
low = minimize_scalar(lambda H: solve_gap(H, S1, S2, True)[0],
                      bounds=(1.2, 4.0), method="bounded")
assert abs(low.x - Hm) < 1e-2 and abs(low.fun + b*b/2) < 1e-5
weak_wall = solve_gap(Hm, S1, S2, True)[2]
assert abs(weak_wall) < 1e-5
short = solve_gap(0.01, S1, S2, True)[0]
assert abs(short * 2 * 0.01**2 / (S1 + S2)**2 - 1) < 1e-2

# ---- interaction energy and sphere force ----
for H in (0.5, 1.0, H0):
    work = quad(p_charge, H, H + 40, args=(S1, S2), epsabs=1e-11)[0]
    assert abs(work - energy(H, S1, S2)) < 1e-7
assert abs(energy(H0, S1, S2) + b*b) < 1e-10
HW = np.log((a*a + b*b) / (2*a*b))
HW_num = brentq(lambda H: quad(p_charge, H, H + 40, args=(S1, S2),
                               epsabs=1e-11)[0], 0.3, 1.5)
assert abs(HW_num - HW) < 1e-5


def sphere_ring_sum(H, R):
    """Sum the plate pressure over the true spherical cap, reduced units."""
    f = lambda G: p_charge(G, S1, S2) * (R - (G - H))
    return 2*np.pi*quad(f, H, H + min(R, 40.0), epsabs=1e-10, limit=200)[0]


big_R = 2000.0
assert abs(sphere_ring_sum(0.5, big_R)
           / (2*np.pi*big_R*energy(0.5, S1, S2)) - 1) < 0.01

# ---- full Poisson-Boltzmann equation ----
H0_full = np.log(profile_factor(a) / profile_factor(b))
H0_full_num = brentq(lambda H: solve_gap(H, S1, S2)[0], 0.8, 2.5)
assert abs(H0_full_num - H0_full) < 1e-4
for H in np.geomspace(0.01, 0.98 * H0_full, 10):
    p = solve_gap(H, S1, S2)[0]
    assert p > 0 and p >= abs(S1 + S2)/H - 1 - a*a/2
for H in (1.05 * H0_full, 2.5, 4.0):
    assert solve_gap(H, S1, S2)[0] < 0
tiny = 1e-3
assert abs(solve_gap(tiny, S1, S2)[0] * tiny / abs(S1 + S2) - 1) < 0.01
low_full = minimize_scalar(lambda H: solve_gap(H, S1, S2)[0],
                           bounds=(1.2, 4.0), method="bounded")
assert abs(low_full.fun + b*b/2) < 1e-5
for H in (0.05, 0.5, 2.0):
    assert solve_gap(H, a, -a)[0] < 0
# relative deviation from the linear law must fall as charge squared
dev = [solve_gap(1.0, c, -0.2*c)[0] / p_charge(1.0, c, -0.2*c) - 1
       for c in (0.2, 0.1)]
assert 3.6 < dev[0] / dev[1] < 4.4

# ---- fixed potentials: opposite signs always attract ----
for H in (0.2, 1.0, 2.5):
    p = solve_gap(H, S1, S2, True, "potential")[0]
    assert p < 0 and abs(p - p_potential(H, S1, S2)) < 1e-4

# ---- printed example ----
print(f"temperature {T:.2f} K, relative permittivity {eps_r:.1f}")
print(f"salt {salt_mM:.1f} mM, kT/e = {VT*1e3:.2f} mV")
print(f"wafer charge {s1_uC:.2f} uC/cm2, particle {s2_uC:.2f} uC/cm2")
print(f"screening length = {length_nm:.2f} nm")
print(f"charge unit eps*kappa*kT/e = {charge_unit*100:.4f} uC/cm2")
print(f"pressure unit 2*n0*kT = {P_unit:.0f} Pa")
print(f"reduced charges: wafer {S1:.3f}, particle {S2:.3f}")
print(f"isolated potentials, linear: {S1*VT*1e3:.1f}, {S2*VT*1e3:.1f} mV")
iso1, iso2 = 2*np.arcsinh(S1/2), 2*np.arcsinh(S2/2)
print(f"isolated potentials, full: {iso1*VT*1e3:.1f}, {iso2*VT*1e3:.1f} mV")
print(f"zero pressure, linear: kappa h = {H0:.4f}, h = {H0*length_nm:.2f} nm")
print(f"zero pressure, full: kappa h = {H0_full:.4f}, "
      f"h = {H0_full*length_nm:.2f} nm")
print(f"strongest attraction = {b*b/2*P_unit:.1f} Pa")
print(f"  its gap, linear {Hm*length_nm:.2f} nm, "
      f"full {low_full.x*length_nm:.2f} nm")
W_unit = P_unit / kappa
print(f"energy minimum, linear = {energy(H0, S1, S2)*W_unit*1e6:.3f} uJ/m2")
print(f"zero of energy, linear: h = {HW*length_nm:.2f} nm")
print("pressures in Pa, positive = repulsion; gap h in nm")
print("h | linear | full | fixed potential | unretarded vdW | full+vdW")
for h_nm in (2.0, 5.0, 8.0, 12.0, 20.0, 30.0):
    H = h_nm / length_nm
    lin = p_charge(H, S1, S2) * P_unit
    full = solve_gap(H, S1, S2)[0] * P_unit
    held = p_potential(H, S1, S2) * P_unit
    vdw = -hamaker / (6*np.pi*(h_nm*1e-9)**3)
    print(f"{h_nm:.0f} | {lin:.1f} | {full:.1f} | {held:.1f} | "
          f"{vdw:.1f} | {full+vdw:.1f}")
print("wall potentials in mV, full equation: h in nm | wafer | particle")
for h_nm in (2.0, 8.0, 20.0):
    _, y0, y1 = solve_gap(h_nm / length_nm, S1, S2)
    print(f"{h_nm:.0f} | {y0*VT*1e3:.1f} | {y1*VT*1e3:.1f}")
print(f"Hamaker constant (rough) = {hamaker:.1e} J")

h_leak = 8.0
H = h_leak / length_nm
p_before, y0, y1 = solve_gap(H, S1, S2)
leak1 = eps_oxide*const.epsilon_0*(iso1 - y0)*VT/d_oxide
leak2 = eps_ceria*const.epsilon_0*(iso2 - y1)*VT/d_ceria
p_after = solve_gap(H, S1 + leak1/charge_unit, S2 + leak2/charge_unit)[0]
print(f"oxide: permittivity {eps_oxide:.1f}, {d_oxide*1e9:.0f} nm thick")
print(f"ceria: permittivity {eps_ceria:.0f}, {d_ceria*1e9:.0f} nm thick")
print(f"field leakage at {h_leak:.0f} nm, flat slabs, share of own charge:")
print(f"  wafer {abs(leak1/(s1_uC*1e-2))*100:.2f} %, "
      f"particle {abs(leak2/(s2_uC*1e-2))*100:.1f} %")
print(f"  full pressure {p_before*P_unit:.0f} Pa becomes "
      f"{p_after*P_unit:.0f} Pa")

h_sphere = 5.0
H, R = h_sphere / length_nm, radius * kappa
F_unit = P_unit / kappa**2
print(f"sphere radius {radius*1e9:.0f} nm, gap {h_sphere:.0f} nm, linear:")
print(f"  force 2*pi*R*W = {2*np.pi*R*energy(H, S1, S2)*F_unit*1e12:.2f} pN")
print(f"  force by ring sum = {sphere_ring_sum(H, R)*F_unit*1e12:.2f} pN")
print("finished without a failed check")
```

Running it gives:

```
temperature 298.15 K, relative permittivity 78.4
salt 1.0 mM, kT/e = 25.69 mV
wafer charge -0.20 uC/cm2, particle 0.04 uC/cm2
screening length = 9.61 nm
charge unit eps*kappa*kT/e = 0.1855 uC/cm2
pressure unit 2*n0*kT = 4958 Pa
reduced charges: wafer -1.078, particle 0.216
isolated potentials, linear: -27.7, 5.5 mV
isolated potentials, full: -26.5, 5.5 mV
zero pressure, linear: kappa h = 1.6094, h = 15.47 nm
zero pressure, full: kappa h = 1.5465, h = 14.87 nm
strongest attraction = 115.2 Pa
  its gap, linear 22.04 nm, full 21.48 nm
energy minimum, linear = -2.216 uJ/m2
zero of energy, linear: h = 9.19 nm
pressures in Pa, positive = repulsion; gap h in nm
h | linear | full | fixed potential | unretarded vdW | full+vdW
2 | 41426.2 | 15027.9 | -95061.5 | -66314.6 | -51286.7
5 | 5695.2 | 3551.4 | -14565.7 | -4244.1 | -692.8
8 | 1637.9 | 1185.5 | -5267.8 | -1036.2 | 149.4
12 | 322.2 | 229.4 | -2023.0 | -307.0 | -77.6
20 | -108.8 | -112.1 | -494.6 | -66.3 | -178.4
30 | -78.9 | -75.5 | -125.8 | -19.6 | -95.1
wall potentials in mV, full equation: h in nm | wafer | particle
2 | -56.8 | -53.4
8 | -31.0 | -18.2
20 | -26.0 | -0.9
Hamaker constant (rough) = 1.0e-20 J
oxide: permittivity 3.9, 500 nm thick
ceria: permittivity 25, 200 nm thick
field leakage at 8 nm, flat slabs, share of own charge:
  wafer 0.02 %, particle 6.6 %
  full pressure 1186 Pa becomes 1110 Pa
sphere radius 100 nm, gap 5 nm, linear:
  force 2*pi*R*W = 6.98 pN
  force by ring sum = 7.14 pN
finished without a failed check
```
